# Correlation energy under uniform scaling to high density: test program

```python
# Result under test (hartree units). n_g(r) = g^3 n(g r), Ec[n_g] = g^2 Ec^{lam=1/g}[n].
# For a gapped nondegenerate Kohn-Sham state Ec[n_g] -> E_GL2[n] (second order at fixed n).
# For n0 = (2/pi) exp(-2r), the Z->inf shape of He-like ions, E_GL2 = doubles part of the
# 1/Z-expansion's second-order coefficient E2; a Gaussian density gives another constant. LDA: -N c0 ln g + const,
# c0 = (1-ln2)/pi^2. Symbols: p = radial density of one electron (norm 1), v1s = its
# potential, u = r12, lam = coupling; ions use lengths scaled by Z and energies by Z^2.
import numpy as np, mpmath as mp
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.laguerre import laggauss
from scipy.interpolate import BSpline
from scipy.linalg import eigh, solve, cholesky, solve_triangular
from scipy.special import eval_laguerre, eval_genlaguerre, zeta
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf.dft import libxc
mp.mp.dps = 30
pi = np.pi
def gl(n, a=0.0, b=1.0):
    x, w = leggauss(n); return a + (b-a)*(x+1)/2, w*(b-a)/2
def out(label, v, d=6, unit="Ha"): print(f"{label} = {float(v):.{d}f} {unit}")

# ---- radial B-spline machinery ----
deg, nc, ng = 6, 100, 10
br = 0.3*(np.exp(np.linspace(0, np.log(40/0.3+1), nc+1))-1)
spl = BSpline(np.r_[np.zeros(deg), br, np.full(deg, br[-1])], np.eye(nc+deg), deg)
xg, wg = gl(ng); left = np.repeat(br[:-1], ng)
r = (br[:-1, None]+np.diff(br)[:, None]*xg).ravel(); w = (np.diff(br)[:, None]*wg).ravel()
s = left[:, None]+(r-left)[:, None]*xg; ws = (r-left)[:, None]*wg
B = spl(r)[:, 1:-1]; dB = spl.derivative()(r)[:, 1:-1]
Bs = spl(s.ravel())[:, 1:-1].reshape(len(r), ng, -1)
Sr = B.T@(w[:, None]*B); Tr = 0.5*dB.T@(w[:, None]*dB)
pot = lambda v: B.T@((w*v)[:, None]*B)
def inner(k, g, gs):   # r^(-k-1) * int_0^r s^k g(s) ds
    cell = ((w*r**k)[:, None]*g).reshape(nc, ng, -1).sum(1)
    cum = np.vstack([np.zeros((1, cell.shape[1])), np.cumsum(cell, 0)[:-1]])
    return (np.repeat(cum, ng, 0)+np.einsum('pq,pqm->pm', ws*s**k, gs))/(r**(k+1))[:, None]
def slater(k, f, g):
    Y = lambda h: inner(k, h(r)[:, None], h(s)[:, :, None])[:, 0]
    return w@(f(r)*Y(g)+g(r)*Y(f))
def hartree(c):
    g, gs = ((B@c)**2)[:, None], ((Bs@c)**2)[:, :, None]
    return (inner(0, g, gs)-inner(-1, g, gs))[:, 0]+w@(g[:, 0]/r)
def pair_sums(v, u0, e_exact, L=10):
    g, gs = B*u0(r)[:, None], Bs*u0(s)[:, :, None]; El = []
    for l in range(L+1):
        e, C = eigh(Tr+pot(v+l*(l+1)/(2*r*r)), Sr)
        X = (w[:, None]*g).T@inner(l, g, gs); M = C.T@(X+X.T)@C
        if l == 0:
            e0 = e[0]; assert abs(e0-e_exact) < 1e-8
            sing = -2*np.sum(M[0, 1:]**2/(e[1:]-e0)); M, e = M[1:, 1:], e[1:]
        El.append(-np.sum(M**2/(e[:, None]+e[None, :]-2*e0))/(2*l+1))
    c4 = 3/8*(w@(r*u0(r)**4)); a, b = 7.5, L+0.5
    c4fit = -(El[L]*b**6-El[7]*a**6)/(b*b-a*a)
    assert abs(c4fit/c4-1) < 5e-3
    tail = -c4*zeta(4, L+1.5)+(El[L]*b**6+c4*b*b)*zeta(6, L+1.5)
    return np.array(El), tail, sing, c4, c4fit
u1s = lambda x: 2*x*np.exp(-x); p0 = u1s(r)**2
El, tail, sing, c4, c4fit = pair_sums(-1/r, u1s, -0.5)
gl2_pw = El.sum()+tail; assert abs(c4-45/256) < 1e-10
Q = lambda f, pts: float(mp.quad(f, pts, method='gauss-legendre'))
G = lambda x: mp.exp(-2*x)*(5*x*x/4-3*x/4-0.375)+mp.exp(-4*x)*(x*x+3*x/2+0.375)
sing_dl = -Q(lambda x: G(x)**2*mp.exp(2*x)/x**2, [0, 1, 3, 8, 20, 40])
sing_cf = -13/432-9/32*np.log(4/3)
assert abs(sing-sing_cf) < 1e-8 and abs(sing_dl-sing_cf) < 1e-10

# ---- explicitly correlated basis P(x,y,z) exp(-r1-r2), perimetric coordinates ----
OM, om, K = 14, 11, 8
idx = sorted([(i, j, k) for i in range(OM+1) for j in range(i, OM+1) for k in range(OM+1)
              if i+j+k <= OM], key=sum)
I, J, Kz = np.array(idx).T; m = int(np.sum(I+J+Kz <= om))
lag = lambda N, x: np.array([eval_laguerre(n, x) for n in range(N+1)])
dlag = lambda N, x: np.array([0*x]+[-eval_genlaguerre(n-1, 1, x) for n in range(1, N+1)])
def grid(n, beta, der=False):   # exact for polynomial * psi0^2 * exp(-beta r1)
    t, wt = laggauss(n); a, b = 1+beta/2, 2+beta/2
    x, y, z = [q.ravel() for q in np.meshgrid(t, t/a, t/b, indexing='ij')]
    W = np.einsum('i,j,k->ijk', wt, wt/a, wt/b).ravel()
    r1, r2, u = (y+z)/2, (x+z)/2, (x+y)/2; W = 2*W*r1*r2*u
    f = lambda X, Y, Z: 0.5*(X[I]*Y[J]+X[J]*Y[I])*Z[Kz]
    Lx, Ly, Lz = lag(OM, x), lag(OM, y), lag(OM, 2*z); P = f(Lx, Ly, Lz)
    if not der: return P, W, r1
    Px, Py, Pz = f(dlag(OM, x), Ly, Lz), f(Lx, dlag(OM, y), Lz), f(Lx, Ly, 2*dlag(OM, 2*z))
    P1, P2, Pu = Py+Pz-Px, Px+Pz-Py, Px+Py-Pz
    X = ((P1*((r1*r1-r2*r2+u*u)/(2*r1*u))+P2*((r2*r2-r1*r1+u*u)/(2*r2*u)))*W)@Pu.T
    return P, W, r1, u, 0.5*((P1*W)@P1.T+(P2*W)@P2.T+2*(Pu*W)@Pu.T+X+X.T)
P, W, r1, u, A = grid(OM+2, 0.0, True); P2, W2, q2 = grid(OM+2, 2.0); P1, W1, q1 = grid(17, 1.0)
mat = lambda Pm, wt: (Pm[:m]*wt)@Pm[:m].T
Jint = W@(1/u); assert abs(W.sum()-1) < 1e-12 and abs(Jint-5/8) < 1e-12
bW = P@(W*(1/u-Jint)); bV = 2*(P@(W/r1)-P2@(W2*(1+1/q2))); bV = bV-bV[0]*(P@W)
hyl = lambda b, n: -b[1:n]@solve(A[1:n, 1:n], b[1:n], assume_a='sym')
E2, gl2, gl2_small = hyl(bW, len(idx)), hyl(bW-bV, len(idx)), hyl(bW-bV, m)
assert 0 <= gl2_small-gl2 < 2e-6 and abs(gl2-gl2_pw) < 2e-6 and abs(E2-sing_cf-gl2_pw) < 2e-6
S = mat(P, W); Lc = cholesky(S, lower=True)
def orth(M, centre=True):
    if centre: M = M-M[0, 0]*S
    return solve_triangular(Lc, solve_triangular(Lc, M, lower=True).T, lower=True)
Ao, Wo = orth(A[:m, :m], False), orth(mat(P, W/u))
Vo = orth(2*(mat(P, W/r1)-mat(P2, W2*(1+1/q2))))
bo = np.array([orth(2*mat(P1, W1*eval_laguerre(k, 2*q1))) for k in range(K)])
ty, wy = gl(30); tx, wx = laggauss(14)
yy = (2*r[:, None]*ty).ravel(); rr = np.repeat(r, 30); wyy = (2*r[:, None]*wy).ravel()
LX, LY, LZ = lag(om, tx), lag(om, yy), lag(om, 2*(2*rr-yy))
geo = wx[:, None]*(tx[:, None]+2*rr-yy)*(tx[:, None]+yy)/4*wyy*np.exp(yy-4*rr)
def density(vec):
    c = solve_triangular(Lc.T, vec, lower=False); C = np.zeros((om+1,)*3)
    np.add.at(C, (I[:m], J[:m], Kz[:m]), c/2); np.add.at(C, (J[:m], I[:m], Kz[:m]), c/2)
    D = np.einsum('ix,ijk->xjk', LX, C)
    Pv = ((D.reshape(-1, om+1)@LZ).reshape(14, om+1, -1)*LY).sum(1)
    return 4*r*(geo*Pv**2).sum(0).reshape(len(r), 30).sum(1)
assert np.abs(density(np.eye(m)[0])-p0).max() < 1e-10
def lieb(lam):   # max over potentials of E^lam[v] - int v n0, minus Ts and lam*J
    H = lambda a: Ao+lam*(Wo-Vo)+np.tensordot(a, bo, 1)
    a = np.zeros(K); ev, U = eigh(H(a)); res0 = 2*w@abs(density(U[:, 0])-p0)
    for _ in range(25):
        t = (bo@U[:, 0])@U; g = t[:, 0]
        if abs(g).max() < 1e-11: break
        step = solve(2*(t[:, 1:]/(ev[1:]-ev[0]))@t[:, 1:].T, g)
        for _ in range(30):
            ev2, U2 = eigh(H(a+step))
            if ev2[0] > ev[0]-1e-12: break
            step = step/2
        a, ev, U = a+step, ev2, U2
    assert abs(g).max() < 1e-8
    return ev[0]/lam**2, res0, 2*w@abs(density(U[:, 0])-p0)
h = Tr+pot(-1/r)
def edet(c, lam):
    c = c/np.sqrt(c@Sr@c); return 2*c@h@c+lam*(w@((B@c)**2*hartree(c)))
eps_lda = lambda n: libxc.eval_xc(',LDA_C_PW_MOD', np.ascontiguousarray(n), spin=0, deriv=1)[0]
lda = lambda p, g: 2*w@(p*eps_lda(g**3*2*p/(4*pi*r*r)))
def ion(Z):
    ev, U = eigh(Ao+Wo/Z); E = -1+Jint/Z+ev[0]; p = density(U[:, 0])
    assert abs(w@p-1) < 1e-8
    c = solve(Sr, B.T@(w*np.sqrt(p))); Ed = edet(c, 1/Z); c = c/np.sqrt(c@Sr@c)
    for _ in range(35): c = eigh(h+pot(hartree(c))/Z, Sr, subset_by_index=[0, 0])[1][:, 0]
    Ehf = edet(c, 1/Z); assert Ehf < Ed+1e-11
    return Z*Z*E, Z*Z*(E-Ed), Z*Z*(E-Ehf), Z*Z*(Ehf+1)-Z*Jint, lda(p, Z)
gs_ = np.array([2., 5., 10., 20., 40.])
fix = np.array([lieb(1/g) for g in gs_]); ions = np.array([ion(g) for g in gs_])
assert fix[0, 2] < 0.1*fix[0, 1]
ext = lambda y: np.polyfit(1/gs_[2:], y[2:], 2)
assert abs(ext(fix[:, 0])[2]-gl2_small) < 5e-6 and abs(ext(ions[:, 3])[2]-sing_cf) < 5e-6
assert abs(ext(ions[:, 1])[2]-gl2) < 1e-5 and abs(ext(ions[:, 2])[2]-gl2) < 1e-5

# ---- gap bound ----
tr, wr = laggauss(8); ts, wsx = gl(6)
R_, S_, Z_ = np.meshgrid(tr, ts, tr/2, indexing='ij')
um2 = np.einsum('i,j,k,ijk', wr, wsx, wr/2, (R_*S_+Z_)*(R_*(1-S_)+Z_))
cc = solve(Sr, B.T@(w*u1s(r))); v2 = w@(p0*hartree(cc)**2)
gap = np.diff(eigh(h, Sr, eigvals_only=True)[:2])[0]; bound = (um2-2*v2+Jint**2)/(2*gap)
assert abs(um2-2/3) < 1e-12 and abs(v2-23/54) < 1e-8 and abs(gap-3/8) < 1e-6 and -gl2 < bound

# ---- Gaussian density, v_s = r^2/2 ----
Eg, tg, sg, c4g, _ = pair_sums(r*r/2, lambda x: 2/pi**0.25*x*np.exp(-x*x/2), 1.5)
c = mp.sqrt(2/mp.pi); sp = mp.sqrt(mp.pi)
Gr = lambda x: c*(mp.erfc(x/mp.sqrt(2))+(c*x-1)*mp.exp(-x*x/2))
Go = lambda x: -2/sp*mp.exp(-x*x)*mp.erf(x)+c*(mp.erfc(x)-mp.erfc(mp.sqrt(2)*x)+2*x*mp.exp(-x*x)/sp)
E2g = -Q(lambda x: Gr(x)**2/(c*x*x*mp.exp(-x*x/2)), [0, 1, 2, 4, 8, 14])
sgd = -4*Q(lambda x: Go(x)**2/(4/sp*x*x*mp.exp(-x*x)), [0, 1, 2, 4, 9])
assert abs(sg-sgd) < 1e-8 and abs(E2g-sgd-Eg.sum()-tg) < 1e-6 and abs(E2g-sgd-gl2) > 1e-3

# ---- uniform-gas logarithm, LDA and PBE ----
c0 = (1-np.log(2))/pi**2
R2 = quad(lambda t: (1-t*np.arctan2(1, t))**2, 0, np.inf)[0]; assert abs(3*R2/pi**3-c0) < 1e-8
lz, wz = gl(400, np.log(1e-6), np.log(30)); lu, wu = gl(250, np.log(1e-6), np.log(1e4))
z, t = np.exp(lz)[:, None], np.exp(lu)[None, :]
F = 0.5+(1-z*z+t*t)/(8*z)*np.log1p(4*z/((1-z)**2+t*t))-t/2*(np.arctan((1+z)/t)+np.arctan((1-z)/t))
def rpa(rs):
    kF = (9*pi/4)**(1/3)/rs; x = F/(pi*kF*z*z)
    return 12*kF**2/pi*(wz@(z**4*t*(np.log1p(x)-x))@wu)
c0_rpa = (rpa(1e-4)-rpa(1e-5))/np.log(10); assert abs(c0_rpa/c0-1) < 1e-3
c1 = c0*np.log(1e-7)-eps_lda(np.array([3/(4*pi*1e-21)]))[0]
lnrs = 2/3*(3+np.log(3/8)); const = c0*lnrs-2*c1; asym = lambda g: const-2*c0*np.log(g)
slope = (lda(p0, 1e6)-lda(p0, 1e5))/np.log(10)
assert abs(lda(p0, 1e6)-asym(1e6)) < 3e-6 and abs(slope/(-2*c0)-1) < 1e-4
def pbe(g):
    n = 2/pi*np.exp(-2*r); rho = np.array([g**3*n, 0*n, 0*n, -2*g**4*n])
    return 2*w@(p0*libxc.eval_xc(',GGA_C_PBE', rho, spin=0, deriv=1)[0])
assert abs(pbe(1e6)-pbe(1e5)) < 1e-4

# ---- degenerate case: first-order 2s^2 / 2p^2 mixing for four electrons ----
u2s = lambda x: x*(1-x/2)*np.exp(-x/2)/np.sqrt(2); u2p = lambda x: x*x*np.exp(-x/2)/np.sqrt(24)
Rk = lambda k, a, b, c_, d: slater(k, lambda x: a(x)*b(x), lambda x: c_(x)*d(x))
a, b, d = u1s, u2s, u2p
assert abs(Rk(0, a, a, a, a)-Jint) < 1e-10
assert abs(Rk(0, b, b, b, b)-77/512) < 1e-8 and abs(Rk(1, b, d, b, d)-45/512) < 1e-8
H11 = Jint+4*Rk(0, a, a, b, b)-2*Rk(0, a, b, a, b)+Rk(0, b, b, b, b)
H22 = Jint+4*Rk(0, a, a, d, d)-2*Rk(1, a, d, a, d)/3+Rk(0, d, d, d, d)+0.4*Rk(2, d, d, d, d)
H12 = Rk(1, b, d, b, d)/np.sqrt(3); mix = eigh(np.array([[H11, H12], [H12, H22]]))[0][0]-H11
assert mix < -1e-3

print(f"basis sizes: large {len(idx)}, small {m}, potentials {K}, splines {B.shape[1]}")
out("J", Jint); out("<u^-2>", um2, unit="bohr^-2"); out("<v1s^2>", v2, unit="Ha^2")
out("KS gap", gap); out("bound on |E_GL2|", bound, 4)
out("E2 total, Hylleraas", E2, 7); out("singles closed form", sing_cf, 7); out("singles spline sum", sing, 7)
print("E_l l=0..5 (Ha):", " ".join(f"{x:.7f}" for x in El[:6]))
print("E_l l=6..10 (Ha):", " ".join(f"{x:.7f}" for x in El[6:]))
out("sum l<=10", El.sum(), 7); out("tail l>10", tail, 7); out("c4 formula", c4); out("c4 fit l=7,10", c4fit)
out("E_GL2 partial waves", gl2_pw, 7); out("E_GL2 = E2 - singles", E2-sing_cf, 7)
out("E_GL2 Hylleraas large", gl2, 7); out("E_GL2 Hylleraas small", gl2_small, 7)
out("E_GL2", gl2*physical_constants['Hartree energy in eV'][0], 4, "eV")
print("g   Ec[n0_g]  LDA[n0_g]  (Ha)")
for g, f in zip(gs_, fix): print(f"{g:.0f} {f[0]:.6f} {lda(p0, g):.5f}")
print(f"int|n-n0| at g=2: before {fix[0,1]:.2e}, after {fix[0,2]:.2e} electrons")
print("fixed n0: limit {2:.6f}, fitted 1/g coefficient {1:.4f} Ha".format(*ext(fix[:, 0])))
print("Z   E  Ec  E-E_HF  Ec LDA  (Ha)")
for g, f in zip(gs_, ions): print(f"{g:.0f} {f[0]:.5f} {f[1]:.6f} {f[2]:.6f} {f[4]:.5f}")
print("ions Ec: limit {2:.6f}, 1/Z coefficient {1:.4f} Ha".format(*ext(ions[:, 1])))
out("ions E-E_HF limit", ext(ions[:, 2])[2]); out("HF second-order limit", ext(ions[:, 3])[2])
print(f"Gaussian: E2 {E2g:.6f}, singles {sgd:.6f}, c4 {c4g:.6f} Ha")
print(f"Gaussian E_GL2: {E2g-sgd:.6f}, partial waves {Eg.sum()+tg:.6f} Ha")
out("int R^2 du", R2, unit=""); out("c0", c0, 7); out("c0 from ring sum", c0_rpa); out("c1 PW92", c1)
out("int n0 ln rs", lnrs, unit=""); out("LDA constant", const); out("LDA slope in ln g", slope)
for g in (1e2, 1e4, 1e6): print(f"g={g:.0e}: LDA {lda(p0,g):.5f} asymptote {asym(g):.5f} PBE {pbe(g):.5f} Ha")
print(f"4 electrons: H11 {H11:.6f} H22 {H22:.6f} H12 {H12:.6f} Ha per Z")
out("E-E_RHF slope in Z", mix)
print("tests ok")
```

Output:

```
basis sizes: large 372, small 203, potentials 8, splines 104
J = 0.625000 Ha
<u^-2> = 0.666667 bohr^-2
<v1s^2> = 0.425926 Ha^2
KS gap = 0.375000 Ha
bound on |E_GL2| = 0.2739 Ha
E2 total, Hylleraas = -0.1576664 Ha
singles closed form = -0.1110032 Ha
singles spline sum = -0.1110032 Ha
E_l l=0..5 (Ha): -0.0143307 -0.0264952 -0.0039061 -0.0010777 -0.0004061 -0.0001850
E_l l=6..10 (Ha): -0.0000958 -0.0000544 -0.0000331 -0.0000213 -0.0000143
sum l<=10 = -0.0466197 Ha
tail l>10 = -0.0000436 Ha
c4 formula = 0.175781 Ha
c4 fit l=7,10 = 0.175623 Ha
E_GL2 partial waves = -0.0466632 Ha
E_GL2 = E2 - singles = -0.0466632 Ha
E_GL2 Hylleraas large = -0.0466632 Ha
E_GL2 Hylleraas small = -0.0466630 Ha
E_GL2 = -1.2698 eV
g   Ec[n0_g]  LDA[n0_g]  (Ha)
2 -0.041575 -0.12180
5 -0.044471 -0.16683
10 -0.045538 -0.20414
20 -0.046093 -0.24347
40 -0.046376 -0.28421
int|n-n0| at g=2: before 2.60e-03, after 2.63e-05 electrons
fixed n0: limit -0.046663, fitted 1/g coefficient 0.0115 Ha
Z   E  Ec  E-E_HF  Ec LDA  (Ha)
2 -2.90372 -0.042107 -0.042044 -0.11237
5 -22.03097 -0.044741 -0.044737 -0.16281
10 -93.90681 -0.045694 -0.045693 -0.20203
20 -387.65723 -0.046177 -0.046177 -0.24238
40 -1575.15745 -0.046420 -0.046420 -0.28365
ions Ec: limit -0.046663, 1/Z coefficient 0.0098 Ha
ions E-E_HF limit = -0.046663 Ha
HF second-order limit = -0.111003 Ha
Gaussian: E2 -0.077891, singles -0.028188, c4 0.238732 Ha
Gaussian E_GL2: -0.049703, partial waves -0.049703 Ha
int R^2 du = 0.321336 
c0 = 0.0310907 Ha
c0 from ring sum = 0.031089 Ha
c1 PW92 = 0.046643 Ha
int n0 ln rs = 1.346114 
LDA constant = -0.051435 Ha
LDA slope in ln g = -0.062180 Ha
g=1e+02: LDA -0.33943 asymptote -0.33779 PBE -0.04822 Ha
g=1e+04: LDA -0.62418 asymptote -0.62415 PBE -0.04790 Ha
g=1e+06: LDA -0.91050 asymptote -0.91050 PBE -0.04790 Ha
4 electrons: H11 1.571001 H22 1.778849 H12 0.050744 Ha per Z
E-E_RHF slope in Z = -0.011727 Ha
tests ok
```
